\section*{Flat-band barrier height of a non-ideal Schottky contact}

\subsection*{Statement}

A metal contact on an n-type semiconductor has a barrier that varies linearly with bias. Its current--voltage curve yields the ideality factor $n$ and the zero-bias barrier $\phi_{b0}$. The barrier at flat band, where the field in the semiconductor vanishes, is then
\begin{equation}
\phi_{bf}=n\,\phi_{b0}-(n-1)\,\frac{kT}{q}\ln\frac{N_c}{N_D},
\label{eq:result}
\end{equation}
and flat band is reached at the forward bias
\begin{equation}
V_{fb}=n\left(\phi_{b0}-\frac{kT}{q}\ln\frac{N_c}{N_D}\right).
\label{eq:vfb}
\end{equation}
If the straight line of $1/C^2$ against bias meets the bias axis at $V_i$, the same barrier follows from capacitance as
\begin{equation}
\phi_{bf}=V_i+\frac{kT}{q}\ln\frac{N_c}{N_D}+n\,\frac{kT}{q}.
\label{eq:cv}
\end{equation}

\subsection*{Conventions}

Barriers and band bendings are in volts; multiplied by the elementary charge $q>0$ they become electron energies. The bias $V$ is the voltage across the junction itself, positive in the forward direction, so that the Fermi level of the neutral semiconductor lies $qV$ above that of the metal. Three further quantities are needed:
\begin{itemize}
\item $\phi_b(V)$ is the height of the conduction-band edge at the interface above the metal Fermi level, and $\phi_{b0}=\phi_b(0)$.
\item $\zeta$ is the height of the conduction-band edge above the Fermi level in the neutral semiconductor.
\item $\psi(V)$ is the height of the conduction-band edge at the interface above its value in the neutral semiconductor. It is positive in depletion and zero at flat band.
\end{itemize}

\subsection*{Premises}

\begin{enumerate}
\item In the bias window where $n$ is determined, the current density obeys the thermionic-emission law with a Richardson constant $A^{**}$ independent of bias. The barrier is uniform over the contact. Image-force lowering and tunnelling are left out.
\item The barrier is linear, $\phi_b(V)=\phi_{b0}+\gamma V$, with a constant $\gamma<1$. This holds at all biases used, including those of the capacitance measurement, and up to flat band.
\item The semiconductor is uniformly doped and non-degenerate, with all donors ionised. Its space charge consists of donors and electrons, and the electron quasi-Fermi level is flat through the depletion layer.
\item The contact is depleted at zero bias: $\phi_{b0}>\zeta$.
\end{enumerate}

\subsection*{Proof of the barrier formula}

\paragraph{Step 1: the ideality factor fixes $\gamma$.} With the linear barrier the thermionic-emission law reads
\begin{equation}
J=A^{**}T^2\exp\left[-\frac{q(\phi_{b0}+\gamma V)}{kT}\right]\left(e^{qV/kT}-1\right).
\label{eq:te}
\end{equation}
Taking $e^{qV/kT}$ out of the last bracket gives
\begin{equation}
J=A^{**}T^2e^{-q\phi_{b0}/kT}\,e^{q(1-\gamma)V/kT}\left(1-e^{-qV/kT}\right).
\label{eq:te2}
\end{equation}
The ideality factor is defined by the slope
\begin{equation}
\frac1n=\frac{kT}{q}\,\frac{d}{dV}\ln\frac{J}{1-e^{-qV/kT}} .
\label{eq:ndef}
\end{equation}
Inserting (\ref{eq:te2}) leaves
\begin{equation}
\frac1n=1-\gamma,\qquad \gamma=1-\frac1n .
\label{eq:gamma}
\end{equation}
The same plot, continued to $V=0$, has the ordinate $\ln(A^{**}T^2)-q\phi_{b0}/kT$, which supplies $\phi_{b0}$ when $A^{**}$ is known.

\paragraph{Step 2: the Fermi level in the neutral region.} For a non-degenerate semiconductor the electron density is $N_c e^{-q\zeta/kT}$, where $N_c$ is the effective density of states of the conduction band. Neutrality with ionised donors sets it equal to $N_D$, so
\begin{equation}
\zeta=\frac{kT}{q}\ln\frac{N_c}{N_D}.
\label{eq:zeta}
\end{equation}

\paragraph{Step 3: the band bending.} Measured from the metal Fermi level, the conduction-band edge lies at $\phi_b(V)$ at the interface and at $V+\zeta$ in the neutral region. The difference is the band bending. With the linear barrier and (\ref{eq:gamma}),
\begin{equation}
\psi(V)=\phi_b(V)-\zeta-V=\phi_{b0}-\zeta-\frac{V}{n}.
\label{eq:psi}
\end{equation}
Since $n>0$, this has a single zero, $V_{fb}=n(\phi_{b0}-\zeta)$, which is (\ref{eq:vfb}). Hence also
\begin{equation}
\psi(V)=\frac{V_{fb}-V}{n}.
\label{eq:psi2}
\end{equation}

\paragraph{Step 4: the barrier at flat band.} Evaluating the linear barrier at $V_{fb}$ gives
\begin{equation}
\phi_{bf}=\phi_{b0}+\left(1-\frac1n\right)n(\phi_{b0}-\zeta)
=n\phi_{b0}-(n-1)\zeta ,
\label{eq:final}
\end{equation}
which with (\ref{eq:zeta}) is (\ref{eq:result}). Subtracting $\phi_{b0}$ shows the size of the correction,
\begin{equation}
\phi_{bf}-\phi_{b0}=(n-1)(\phi_{b0}-\zeta).
\label{eq:shift}
\end{equation}
By premise 4 it is positive for $n>1$, and it vanishes for $n=1$.

\subsection*{Proof that flat band means zero field}

Let $x$ run from the interface into the semiconductor, and let $u(x)$ be the local band bending, with $u(0)=\psi$ and $u=u'=0$ in the neutral region. The electrostatic potential is $-u$ up to a constant, so the electric field is $u'$. By premise 3 the electron density is $N_De^{-qu/kT}$. With the permittivity $\varepsilon$, Poisson's equation becomes
\begin{equation}
u''=\frac{qN_D}{\varepsilon}\left(1-e^{-qu/kT}\right).
\label{eq:poisson}
\end{equation}
Multiplying by $2u'$ and integrating from the neutral region to the interface gives the interface field $F_s$:
\begin{equation}
F_s^2=\frac{2qN_D}{\varepsilon}\left[\psi-\frac{kT}{q}\left(1-e^{-q\psi/kT}\right)\right].
\label{eq:field}
\end{equation}
The square bracket is the integral of $1-e^{-qs/kT}$ over $s$ from 0 to $\psi$. It is positive for $\psi>0$ and zero for $\psi=0$. The field therefore vanishes at flat band, while at zero bias, where $\psi=\phi_{b0}-\zeta>0$, it does not. So $\phi_{bf}$ is the zero-field barrier and $\phi_{b0}$ belongs to a finite field.

\subsection*{Proof of the capacitance formula}

Let the capacitance be measured at biases where $e^{-q\psi/kT}$ can be dropped from (\ref{eq:field}). By Gauss's law the space charge per area is then
\begin{equation}
Q=\varepsilon|F_s|=\sqrt{2q\varepsilon N_D\left(\psi-\frac{kT}{q}\right)} .
\label{eq:charge}
\end{equation}
Let a small signal $dV$ change the band bending by $-\lambda\,dV$ with constant $\lambda>0$. If the barrier follows the signal as it follows the steady bias, (\ref{eq:psi2}) gives $\lambda=1/n$; if the barrier keeps its steady value during the signal, $\lambda=1$. The capacitance per area of the space charge is $C=-dQ/dV=\lambda\,dQ/d\psi=\lambda q\varepsilon N_D/Q$. Squaring, inverting and inserting (\ref{eq:psi2}) yields
\begin{equation}
\frac1{C^2}=\frac{2}{\lambda^2q\varepsilon N_D}\left(\psi-\frac{kT}{q}\right)
=\frac{2}{\lambda^2 n\,q\varepsilon N_D}\left(V_{fb}-V-n\frac{kT}{q}\right).
\label{eq:ms}
\end{equation}
This is a straight line in $V$. Its slope depends on $\lambda$, but its intercept does not:
\begin{equation}
V_i=V_{fb}-n\,\frac{kT}{q}.
\label{eq:vi}
\end{equation}
At flat band $\psi=0$, so (\ref{eq:psi}) gives $\phi_{bf}=V_{fb}+\zeta$. Replacing $V_{fb}$ by means of (\ref{eq:vi}) proves (\ref{eq:cv}). The capacitance value is thus to be compared with $\phi_{bf}$. If $kT/q$ is added to the intercept in place of $n\,kT/q$, the barrier obtained is $\phi_{bf}-(n-1)kT/q$.

\subsection*{Numerical illustration: Al on n-type Si}

An Al/n-Si contact at $T=300$ K has $n=1.10$ and $\phi_{b0}=0.70$ V. The donor density is $N_D=10^{16}\ \mathrm{cm^{-3}}$. For the conduction band the model takes an assumed effective density of states $N_c=3 \times 10^{19}\ \mathrm{cm^{-3}}$, and the contact is taken to satisfy the premises above.

The thermal voltage is $kT/q=25.9$ mV, and (\ref{eq:zeta}) gives $\zeta=0.207$ V. The barrier coefficient is $\gamma=0.0909$. From (\ref{eq:vfb}) flat band lies at $V_{fb}=0.542$ V, and (\ref{eq:result}) gives
\begin{equation}
\phi_{bf}=1.10\times 0.70\ \mathrm{V}-0.10\times 0.207\ \mathrm{V}=0.749\ \mathrm{V}.
\label{eq:number}
\end{equation}
The flat-band barrier exceeds the zero-bias barrier by $49.3$ mV.

At zero bias the exponential dropped in (\ref{eq:charge}) equals $5.2 \times 10^{-9}$, and it is smaller still under reverse bias, where $\psi$ is larger. The model's $1/C^2$ line, taken at reverse bias, extrapolates to $V_i=0.514$ V. Adding $\zeta$ and $n\,kT/q$ returns $\phi_{bf}$; adding $\zeta$ and $kT/q$ gives a value lower by $2.6$ mV.